\section*{Resonant charge exchange in H$^-$ + H: why half of $\pi b_0^2$, and which phase defines $b_0$?}

\textbf{Question.} In the slow collision
\[
\mathrm{H}_A^- + \mathrm{H}_B \;\to\; \mathrm{H}_A + \mathrm{H}_B^-
\]
the extra electron can change partner without any change of internal energy. I would like to derive the cross section from the splitting between the gerade and ungerade energies of the pair. The formula I am trying to understand is $\sigma\approx\pi b_0^2/2$, where $b_0$ is the impact parameter at which a certain phase has a certain value. I have seen both 0.28 and $1/\pi$ used for that value. Where does the factor $1/2$ come from, which phase is right, and why does $\sqrt\sigma$ fall linearly with the logarithm of the speed?

\bigskip
\textbf{Answer.} The factor $1/2$ is the mean of $\sin^2$ over many oscillations. Both phases give the same leading term at low speed, but the value $e^{-\gamma_E}/2=$ 0.2807, with $\gamma_E$ Euler's constant, also removes the first correction. The logarithm comes from the exponential decay of the splitting. Here is the full derivation.

\subsection*{1. Premises}

\begin{enumerate}
\item The nuclei $A$ and $B$ have equal masses and follow a classical straight line at constant relative speed $v$ and impact parameter $b$, so that $R(t)=\sqrt{b^2+v^2t^2}$. The path is the same for both electronic states.
\item The electronic state stays in the space of two real, normalised adiabatic states $\phi_g$ and $\phi_u$ of $\Sigma^+$ symmetry, with real energies $E_g(R)$ and $E_u(R)$. Detachment and all other states are left out, as are spin-orbit coupling and the momentum that an electron carries along with its nucleus.
\item The splitting is modelled for all $R$ by
\begin{equation}
\Delta(R)\equiv E_u(R)-E_g(R)=\Delta_0e^{-\kappa R},\qquad \kappa>0. \label{split}
\end{equation}
I take $\Delta_0>0$. The opposite sign would change the sign of the phase below and leave its squared sine unaltered.
\end{enumerate}

Let $\phi_A$ be the electronic state with H$^-$ at $A$, and let $\phi_B$ be its image under inversion of all electron coordinates through the midpoint of the nuclei. At large $R$ the two do not overlap, and
\begin{equation}
\phi_g=\frac{\phi_A+\phi_B}{\sqrt2},\qquad
\phi_u=\frac{\phi_A-\phi_B}{\sqrt2}. \label{gu}
\end{equation}

\subsection*{2. The two parities decouple}

Insert $\Psi=c_g\phi_g+c_u\phi_u$ into $i\hbar\,\partial_t\Psi=H\Psi$ and project on $\phi_g$:
\begin{equation}
i\hbar\,\dot c_g=E_gc_g-i\hbar\,c_g\langle\phi_g|\partial_t\phi_g\rangle
-i\hbar\,c_u\langle\phi_g|\partial_t\phi_u\rangle .
\end{equation}
The time derivative is taken at fixed electron coordinates, measured from the midpoint. Both coupling terms vanish:
\begin{itemize}
\item Since $\phi_g$ is real and normalised, $\langle\phi_g|\partial_t\phi_g\rangle=\tfrac12\,\frac{d}{dt}\langle\phi_g|\phi_g\rangle=0$.
\item The function $\phi_u$ is odd under inversion at every instant, so $\partial_t\phi_u$ is odd too. Its overlap with the even function $\phi_g$ is zero. This covers the change of $R$ as well as the rotation of the axis.
\end{itemize}
The same holds with $g$ and $u$ interchanged. Each amplitude therefore acquires a phase and keeps its modulus. Measure both energies from their common limit at $R\to\infty$ and define
\begin{equation}
\alpha_{g,u}=\frac1\hbar\int_{-\infty}^{\infty}E_{g,u}(R(t))\,dt .
\end{equation}

The collision starts in $\phi_A=(\phi_g+\phi_u)/\sqrt2$. As the axis turns, $\phi_A$ and $\phi_B$ turn with their nuclei, so \eqref{gu} holds with the same signs at the end. The final amplitude on $\phi_B=(\phi_g-\phi_u)/\sqrt2$ is
\begin{equation}
\tfrac12\left(e^{-i\alpha_g}-e^{-i\alpha_u}\right)
= i\,e^{-i(\alpha_g+\alpha_u)/2}\,\sin\frac{\alpha_u-\alpha_g}{2}.
\end{equation}
Its squared modulus is the exchange probability,
\begin{equation}
P(b)=\sin^2\eta(b),\qquad
\eta(b)=\frac1{2\hbar}\int_{-\infty}^{\infty}\Delta(R(t))\,dt . \label{P}
\end{equation}

\subsection*{3. The phase for an exponential splitting}

Substitute $vt=b\sinh s$. Then $R=b\cosh s$ and $dt=(b/v)\cosh s\,ds$, and
\begin{equation}
\int_{-\infty}^{\infty}e^{-\kappa R}dt
=\frac bv\int_{-\infty}^{\infty}e^{-\kappa b\cosh s}\cosh s\,ds
=\frac{2b}{v}K_1(\kappa b),
\end{equation}
by the integral representation of the modified Bessel function $K_1$. With $x=\kappa b$,
\begin{equation}
\eta=a f(x),\qquad f(x)=xK_1(x),\qquad a=\frac{\Delta_0}{\hbar\kappa v}. \label{eta}
\end{equation}
We have $f(0)=1$ and $f'(x)=-xK_0(x)<0$. The phase thus falls steadily from $a$ at $b=0$ to zero at large $b$. The cross section is
\begin{equation}
\sigma=2\pi\int_0^\infty b\,P(b)\,db=\frac{2\pi}{\kappa^2}S,\qquad
S=\int_0^\infty x\sin^2\!\big(af(x)\big)\,dx . \label{S}
\end{equation}

\subsection*{4. The cross section at low speed}

Low speed means $a\to\infty$. Fix a phase $\eta_0>0$, to be chosen later, and define $x_0=\kappa b_0$ by $af(x_0)=\eta_0$. Since $f(x_0)=\eta_0/a\to0$, it follows that $x_0\to\infty$.

\textbf{Position as a function of phase.} From \eqref{eta},
\begin{equation}
\frac{d\ln\eta}{dx}=-\frac{K_0(x)}{K_1(x)}\to-1\qquad(x\to\infty), \label{slope}
\end{equation}
because $K_0$ and $K_1$ have the same leading form $\sqrt{\pi/(2x)}\,e^{-x}$. For any fixed $\eta$ this gives
\begin{equation}
x(\eta)=x_0-\ln\frac{\eta}{\eta_0}+o(1). \label{xeta}
\end{equation}

\textbf{Splitting the integral.} Choose a second fixed phase $\eta_1$, reached at $x_1$. For $x<x_1$ write $\sin^2\eta=\frac12-\frac12\cos2\eta$. The constant $\frac12$ integrates to $x_1^2/4$. In the other terms take $\eta$ as the variable. Because $d\eta=-axK_0\,dx$ and $a=\eta/(xK_1)$,
\begin{equation}
x\,dx=-g\,\frac{d\eta}{\eta},\qquad g=\frac{xK_1(x)}{K_0(x)},
\end{equation}
so that
\begin{equation}
S=\frac{x_1^2}{4}
-\frac12\int_{\eta_1}^{a}g\,\frac{\cos2\eta}{\eta}\,d\eta
+\int_0^{\eta_1}g\,\frac{\sin^2\eta}{\eta}\,d\eta . \label{three}
\end{equation}

\textbf{Replacing $g$ by $x_0$.} At fixed $\eta$, \eqref{slope} and \eqref{xeta} give $g/x_0\to1$. Two bounds allow this limit to be taken under the integrals.
\begin{itemize}
\item \emph{Small phases.} For large enough $a$, $K_0/K_1\ge\frac12$ on $x\ge x_1$. Then $g\le2x$ and $x\le x_1+2\ln(\eta_1/\eta)$. This logarithm times $\sin^2\eta/\eta$ is integrable at $\eta=0$, so dominated convergence applies.
\item \emph{Large phases.} The factor $g/\eta=1/(aK_0(x))$ is positive and falls as $\eta$ rises. By the second mean value theorem, the part of the cosine integral above a phase $\Lambda$ is at most $g(x(\Lambda))/\Lambda$ in modulus. Divided by $x_0$, this bound tends to $1/\Lambda$ as $a\to\infty$, and it vanishes when $\Lambda\to\infty$ afterwards.
\end{itemize}
Hence
\begin{equation}
S=\frac{x_1^2}{4}+x_0\left[
\int_0^{\eta_1}\frac{\sin^2\eta}{\eta}\,d\eta
-\frac12\int_{\eta_1}^{\infty}\frac{\cos2\eta}{\eta}\,d\eta\right]+o(x_0). \label{bracket}
\end{equation}

\textbf{The two integrals.} The cosine integral satisfies
\begin{equation}
\mathrm{Ci}(z)=-\int_z^\infty\frac{\cos t}{t}\,dt
=\gamma_E+\ln z-\int_0^z\frac{1-\cos t}{t}\,dt .
\end{equation}
With $t=2\eta$, the first integral in \eqref{bracket} is $\frac12[\gamma_E+\ln(2\eta_1)-\mathrm{Ci}(2\eta_1)]$. The second term, including its factor $-\frac12$, is $\frac12\mathrm{Ci}(2\eta_1)$. Their sum is $\frac12[\gamma_E+\ln(2\eta_1)]$.

From \eqref{xeta}, also
\begin{equation}
\frac{x_1^2}{4}=\frac{x_0^2}{4}-\frac{x_0}{2}\ln\frac{\eta_1}{\eta_0}+o(x_0).
\end{equation}
On adding the pieces, the auxiliary phase $\eta_1$ drops out:
\begin{equation}
S=\frac{x_0^2}{4}+\frac{x_0}{2}\big[\gamma_E+\ln(2\eta_0)\big]+o(x_0). \label{Sfinal}
\end{equation}

\subsection*{5. Which phase to use}

The leading term of \eqref{Sfinal} gives $\sigma\sim\pi b_0^2/2$ for every fixed $\eta_0$. The term linear in $x_0$ vanishes for one choice:
\begin{equation}
\boxed{\;\sigma=\frac{\pi b_0^2}{2}\left[1+o\!\left(\frac1{\kappa b_0}\right)\right],
\qquad \eta(b_0)=\frac{e^{-\gamma_E}}2\;} \label{main}
\end{equation}
With $\eta(b_0)=1/\pi$ instead, the bracket in \eqref{Sfinal} equals $\gamma_E+\ln(2/\pi)=$ 0.126. The formula $\pi b_0^2/2$ then keeps a relative correction of first order in $1/(\kappa b_0)$. The two choices agree in the limit of low speed. At a finite speed, the terms beyond first order also count, so \eqref{Sfinal} alone does not decide which choice lies closer to the integral \eqref{S}.

\subsection*{6. Why the logarithm of the speed appears}

The condition $af(x_0)=\eta_0$ with $a\propto1/v$ means that $\ln f(x_0)-\ln v$ is constant. Differentiation with \eqref{slope} gives
\begin{equation}
\frac{dx_0}{d\ln v}=-\frac{K_1(x_0)}{K_0(x_0)} .
\end{equation}
The leading formula reads $\sqrt\sigma=\sqrt{\pi/2}\;x_0/\kappa$. Expanded to first order in $\ln(v/v_r)$ about a reference speed $v_r$, it becomes
\begin{equation}
\sqrt{\sigma}\approx A-B\ln\frac{v}{v_r},\qquad
A=\sqrt{\frac\pi2}\,b_0(v_r),\qquad
B=\sqrt{\frac\pi2}\,\frac{K_1(x_0)}{\kappa K_0(x_0)}, \label{line}
\end{equation}
with $x_0$ taken at $v_r$. As $v_r\to0$, $B$ tends to $\sqrt{\pi/2}/\kappa$, so the slope measures the decay length of the splitting.

\subsection*{7. Numerical illustration: H$^-$ + H}

Let H$^-$ with a kinetic energy of 50 eV meet an H atom at rest. Both masses are set to 1.008 amu. I assume the model parameters $\Delta_0=$ 2 eV and $\kappa=$ 4.5 nm$^{-1}$, so the cross sections below belong to this model.

\begin{enumerate}
\item The relative speed is $v=\sqrt{2E/m}=$ 97.8 km/s.
\item Equation \eqref{eta} gives $a=\Delta_0/(\hbar\kappa v)=$ 6.90.
\item Solving $a\,xK_1(x)=e^{-\gamma_E}/2$ gives $x_0=$ 4.23, hence $b_0=x_0/\kappa=$ 0.940 nm.
\item Equation \eqref{main} gives
\[
\sigma\approx\frac{\pi b_0^2}{2}=1.39\ \mathrm{nm}^2 .
\]
\end{enumerate}

Numerical integration of \eqref{S}, without the low-speed expansion, gives 1.31 nm$^2$. The formula differs from this by 5.9\%. With $1/\pi$ as the matching phase it gives 1.30 nm$^2$, a difference of 1.0\%.

For the speed dependence, take the speed above as $v_r$. Then $A=$ 1.18 nm and $B=$ 0.310 nm. At twice this speed, \eqref{line} predicts $\sigma=(A-B\ln2)^2=$ 0.927 nm$^2$, while solving afresh for $b_0$ gives $\pi b_0^2/2=$ 0.923 nm$^2$.